\section*{Electron cooling in a strongly coupled metal film}

A short laser pulse heats the conduction electrons of a metal wiring film, and the electrons then pass the energy to the lattice. The five problems below lead to closed formulas for the peak electron temperature and for the cooling that follows, and then apply them to a model film with a large electron--phonon coupling.

\textbf{Premises and conventions.} Electrons and lattice each have a temperature, $T_e$ and $T_l$, uniform through the film. Both start at $T_0$. The pulse deposits the energy $U$ per unit volume in the electrons at $t=0$, in a time so short that it is treated as zero. No heat leaves the film. All heat capacities are per unit volume: $C_e=\gamma T_e$ for the electrons and $C_l$ for the lattice, with $\gamma$ and $C_l$ constant. The coupling constant $g$ is the power per unit volume and per kelvin of temperature difference that flows from electrons to lattice. For $t>0$ the two-temperature model then reads
\begin{equation}
\gamma T_e\frac{dT_e}{dt}=-g\,(T_e-T_l),\qquad
C_l\frac{dT_l}{dt}=g\,(T_e-T_l).
\label{eq:ttm}
\end{equation}

\subsection*{Problem 1: the peak electron temperature}

Find the electron temperature $T_{\max}$ just after the pulse. What does it become for small $U$?

\textbf{Solution.} The lattice has had no time to take up energy, so all of $U$ is stored in the electrons. Because their heat capacity grows with temperature, the energy is an integral:
\begin{equation}
U=\int_{T_0}^{T_{\max}}\gamma T\,dT=\frac{\gamma}{2}\left(T_{\max}^2-T_0^2\right).
\end{equation}
Solving for the peak gives
\begin{equation}
T_{\max}=\sqrt{T_0^2+\frac{2U}{\gamma}} .
\label{eq:peak}
\end{equation}
The rise can also be written as $T_{\max}-T_0=2U/[\gamma(T_{\max}+T_0)]$. For small $U$ the bracket tends to $2T_0$, and the rise tends to $U/(\gamma T_0)$, the energy divided by the initial heat capacity. For $2U\gg\gamma T_0^2$ the peak grows as $\sqrt{U}$ instead.

\subsection*{Problem 2: cooling to a lattice at fixed temperature}

Let $C_l$ be so large that $T_l$ stays constant, with $T_l<T_{\max}$. Find the relation between $T_e$ and $t$.

\textbf{Solution.} With $T_l$ constant, the first equation in (\ref{eq:ttm}) separates:
\begin{equation}
\frac{T_e}{T_e-T_l}\,dT_e=-\frac{g}{\gamma}\,dt .
\end{equation}
The fraction on the left splits into two simple terms,
\begin{equation}
\frac{T_e}{T_e-T_l}=1+\frac{T_l}{T_e-T_l}.
\end{equation}
Integrating from $T_{\max}$ at $t=0$ to $T_e$ at time $t$ yields
\begin{equation}
(T_e-T_{\max})+T_l\ln\frac{T_e-T_l}{T_{\max}-T_l}=-\frac{g\,t}{\gamma}.
\label{eq:fixed}
\end{equation}
The formula gives the time to reach a chosen temperature directly. As $T_e$ approaches $T_l$ the logarithm tends to minus infinity, so the electrons stay above the lattice temperature at every finite time.

\subsection*{Problem 3: temperature at a given time, and the two regimes}

Solve (\ref{eq:fixed}) for $T_e(t)$. Then find the cooling law for very hot electrons, for weak heating, and for late times after strong heating.

\textbf{Solution.} Measure the excess temperature in units of $T_l$ and introduce a time constant:
\begin{equation}
x=\frac{T_e-T_l}{T_l},\qquad x_m=\frac{T_{\max}-T_l}{T_l},\qquad \tau_0=\frac{\gamma T_l}{g}.
\end{equation}
Dividing (\ref{eq:fixed}) by $T_l$ gives $x+\ln x=x_m+\ln x_m-t/\tau_0$. Exponentiation turns this into
\begin{equation}
x\,e^{x}=x_m\,e^{x_m-t/\tau_0}.
\label{eq:xex}
\end{equation}
The Lambert function $W(z)$ is defined for $z\ge 0$ as the non-negative solution $w$ of $w\,e^{w}=z$. Hence
\begin{equation}
T_e(t)=T_l\left[1+W\!\left(x_m e^{x_m-t/\tau_0}\right)\right].
\label{eq:lambert}
\end{equation}

\emph{Hot electrons.} The differential equation gives the cooling rate
\begin{equation}
-\frac{dT_e}{dt}=\frac{g}{\gamma}\left(1-\frac{T_l}{T_e}\right).
\label{eq:rate}
\end{equation}
For $T_e\gg T_l$ it tends to the constant $g/\gamma$, so the temperature falls linearly. The heat flow and the heat capacity then both scale with $T_e$, and the temperature cancels. As long as $T_e\ge 2T_l$, the rate lies between half of $g/\gamma$ and $g/\gamma$.

\emph{Weak heating.} Equation (\ref{eq:xex}) can be rearranged as
\begin{equation}
x=x_m\,e^{-t/\tau_0}\,e^{x_m-x}.
\end{equation}
Since $0<x\le x_m$, the last factor lies between 1 and $e^{x_m}$. For $x_m\ll1$ it tends to 1, and the decay is exponential with time constant $\tau_0$.

\emph{Late times after strong heating.} When $x$ has become much smaller than 1, the last factor is close to $e^{x_m}$, whatever the size of $x_m$. The tail is therefore
\begin{equation}
T_e-T_l\simeq (T_{\max}-T_l)\,e^{-(t-t_d)/\tau_0},\qquad
t_d=x_m\tau_0=\frac{\gamma\,(T_{\max}-T_l)}{g}.
\label{eq:delay}
\end{equation}
It is an exponential with the full initial amplitude, delayed by $t_d$. This delay equals the time that a linear fall at the rate $g/\gamma$ would need to go from $T_{\max}$ to $T_l$.

\subsection*{Problem 4: a lattice that warms up}

Now let $C_l$ be finite. Find the common final temperature $T_f$, the closed cooling law, and the time constant near equilibrium.

\textbf{Solution.} Adding the two equations in (\ref{eq:ttm}) shows that the total energy is conserved:
\begin{equation}
\frac{\gamma}{2}T_e^2+C_lT_l=\frac{\gamma}{2}T_{\max}^2+C_lT_0 .
\end{equation}
With the abbreviation $B=2C_l/\gamma$, which is a temperature, the lattice follows the electrons as
\begin{equation}
T_l=T_0+\frac{T_{\max}^2-T_e^2}{B}.
\label{eq:lattice}
\end{equation}
Setting $T_e=T_l=T_f$ gives $T_f^2+BT_f=BT_0+T_{\max}^2$, whose positive root is
\begin{equation}
T_f=-\frac{B}{2}+\sqrt{\frac{B^2}{4}+BT_0+T_{\max}^2}.
\label{eq:final}
\end{equation}
The temperature difference now factorises:
\begin{equation}
T_e-T_l=\frac{(T_e-T_f)(T_e+T_f+B)}{B}.
\label{eq:factor}
\end{equation}
The electron equation is again separable. The partial fractions needed are
\begin{equation}
\frac{T_e}{(T_e-T_f)(T_e+T_f+B)}=\frac{1}{2T_f+B}\left[\frac{T_f}{T_e-T_f}+\frac{T_f+B}{T_e+T_f+B}\right].
\end{equation}
Integration from $T_{\max}$ to $T_e$ gives
\begin{equation}
T_f\ln\frac{T_e-T_f}{T_{\max}-T_f}+(T_f+B)\ln\frac{T_e+T_f+B}{T_{\max}+T_f+B}
=-\left(1+\frac{2T_f}{B}\right)\frac{g\,t}{\gamma}.
\label{eq:free}
\end{equation}
For $C_l\to\infty$, $B$ grows without bound and $T_f\to T_0$. The second term on the left tends to $T_e-T_{\max}$, and (\ref{eq:fixed}) returns with $T_l=T_0$.

Near equilibrium, $T_e+T_f+B$ in (\ref{eq:factor}) may be replaced by $2T_f+B$, and the heat capacity by $C_e=\gamma T_f$. The result is $dT_e/dt=-(T_e-T_f)/\tau$ with
\begin{equation}
\frac1\tau=\frac{g}{C_e}+\frac{g}{C_l},\qquad
\tau=\frac{C_eC_l}{g\,(C_e+C_l)} .
\label{eq:tau}
\end{equation}
For $C_e\ll C_l$ this reduces to $\gamma T_f/g$. If the heating is weak as well, $T_f$ is close to $T_0$, and $\tau_0$ of Problem 3 is recovered.

\subsection*{Problem 5: a wiring film with large coupling}

A model wiring film of thickness 20 nm starts at 300 K and absorbs 1 J/m$^2$, spread evenly over its depth. Its assumed parameters are $\gamma=$ 100 J/(m$^3$ K$^2$), $C_l=$ 2.5 J/(cm$^3$ K) and a coupling constant $g=$ 0.5 J/(cm$^3$ K ps). Find the peak temperature, the electron temperature after 100 fs, and the time needed to cool to 400 K. How do the times change if the coupling is weaker?

\textbf{Solution.} \emph{Peak.} The absorbed energy density is the absorbed fluence divided by the thickness, $U=$ 50.0 J/cm$^3$. Equation (\ref{eq:peak}) gives $T_{\max}=$ 1044 K.

\emph{Fixed lattice.} Set $T_l=T_0$. The limiting rate is $g/\gamma=$ 5.00 K/fs, and the time constant is $\tau_0=$ 60.0 fs. By (\ref{eq:rate}), the cooling starts at 3.56 K/fs, which is 0.713 of the limiting rate. The start of the curve is thus less steep than the linear law alone would suggest.

With $x_m=$ 2.48, equation (\ref{eq:lambert}) gives $T_e=$ 717 K after 100 fs. Equation (\ref{eq:fixed}) gives 249 fs for the fall to 400 K. The delay of the exponential tail, from (\ref{eq:delay}), is 149 fs.

\emph{Warming lattice.} Equation (\ref{eq:final}) gives $T_f=$ 320 K, so the lattice ends 19.8 K above its starting temperature. The target of 400 K lies above $T_f$ and is therefore reached. Equation (\ref{eq:free}) puts the cooling time at 264 fs, which is 6.1 percent longer than with the fixed lattice. The sign of the change follows from (\ref{eq:rate}): at a given $T_e$, a warmer lattice lowers the cooling rate. The time constant near equilibrium, from (\ref{eq:tau}), is 63.1 fs.

\emph{Role of the coupling.} In (\ref{eq:fixed}) and (\ref{eq:free}) the constant $g$ enters through the product $gt$, while $T_{\max}$ and $T_f$ do not contain it. Larger coupling therefore shortens every cooling time in proportion to $1/g$ and leaves the peak and final temperatures unchanged. For a second model film with an assumed $g=$ 0.05 J/(cm$^3$ K ps) and all else equal, the time to reach 400 K with a warming lattice is 2.64 ps.

These results hold for the model film under the stated premises, which include a pulse short enough that the electrons lose no energy while it lasts.